# What makes the band gap of multilayer MoS2 indirect?

**Question**

A single layer of MoS2 has a direct gap at the K point of the hexagonal Brillouin zone, while a bilayer and thicker stacks have an indirect gap. The explanation I have in mind is this: when layers are stacked, the states at the K band edges hybridise and split, and this splitting turns the gap indirect. But a splitting at K moves levels that all sit at K. How can that produce a gap between different momenta? Is K hybridisation the cause, one cause among several, or not a cause at all? And what do the valence states at Gamma and the conduction states at Q have to do with it?

**Answer**

Your doubt is justified. Hybridisation of the K edges, taken by itself, leaves the gap direct, and its effect on the valence band even makes it harder for Gamma to overtake K. The gap becomes indirect because the valence edge at Gamma rises past K, or the conduction edge at Q falls past K, or both. Either one is enough.

I treat the 2H stacking, in which each layer is turned by 180° relative to its neighbours, so that Mo sits above S and S above Mo. Q denotes the conduction valley about halfway between Gamma and K.

**The condition for an indirect gap**

Follow four edges at fixed in-plane momentum and put the zero of energy at the monolayer K valence edge. Let $E_g$ be the monolayer gap. In the monolayer, Gamma lies $D_v>0$ below the K valence edge, and Q lies $D_c>0$ above the K conduction edge. Let $S$ be the outward shift of an edge on stacking: upward for valence, downward for conduction. Then

$$E_{Kv}=S_{Kv},\qquad E_\Gamma=-D_v+S_\Gamma,$$
$$E_{Kc}=E_g-S_{Kc},\qquad E_Q=E_g+D_c-S_Q .$$

The valence maximum leaves K when $E_\Gamma>E_{Kv}$, and the conduction minimum leaves K when $E_Q<E_{Kc}$. Inserting the energies, the gap is indirect if

$$S_\Gamma-S_{Kv}>D_v\quad\text{or}\quad S_Q-S_{Kc}>D_c. \tag{1}$$

If both hold, the gap runs from Gamma to Q, which is again indirect. The K shifts enter with a minus sign: an outward shift at K makes the crossover harder.

**Why K hybridisation alone cannot do it**

In-plane momentum is conserved, so K states of one layer mix only with K states of the others. For one band edge and one spin, write the $N$-layer Hamiltonian as $H=\mathrm{diag}(\varepsilon_1,\dots,\varepsilon_N)+T$, where $T$ couples different layers and has zero diagonal. The largest eigenvalue of a Hermitian matrix is the maximum of $\langle\psi|H|\psi\rangle$ over normalised states. Choosing $\psi$ as the state in layer $i$ gives

$$E_{\max}\ge\langle i|H|i\rangle=\varepsilon_i .$$

The top valence level therefore cannot fall below the uncoupled edge, so $S_{Kv}\ge0$. The same argument for the smallest eigenvalue gives $S_{Kc}\ge0$. Now switch off the shifts at Gamma and Q. Condition (1) becomes $-S_{Kv}>D_v$ or $-S_{Kc}>D_c$, and neither can hold with positive offsets. The K gap may shrink, but it stays the smallest gap.

This relies on $T$ having no diagonal part. The electrostatic environment, or coupling to more distant bands, can also shift the layer energies themselves. A shift that is the same in every layer and at all momenta in a band leaves (1) unchanged. A shift that varies from layer to layer, as in a perpendicular electric field, does not simply cancel, because the weakly coupled K states follow it more closely than the strongly coupled Gamma states. A shift that differs between K and the other valleys changes the effective $D_v$ or $D_c$. If it made one of them negative by more than the corresponding K shift, (1) would hold even with $S_\Gamma=S_Q=0$. Such shifts are left out here.

**Why the coupling at K is weak**

Neighbouring layers touch through their facing sulphur planes. Take the lower layer with Mo at in-plane position $0$ and S at $\boldsymbol\tau$, and the upper layer with Mo at $\boldsymbol\tau$ and S at $0$. With lattice constant $a$, let

$$\boldsymbol\tau=a\left(\tfrac12,\tfrac{1}{2\sqrt3}\right),\qquad \mathbf K=\left(\tfrac{4\pi}{3a},0\right).$$

The three shortest S–S bonds have in-plane displacements

$$\boldsymbol\rho=a\left(-\tfrac12,-\tfrac1{2\sqrt3}\right),\quad a\left(\tfrac12,-\tfrac1{2\sqrt3}\right),\quad a\left(0,\tfrac1{\sqrt3}\right).$$

A $p_z$–$p_z$ bond depends only on its length and its tilt from the vertical, which are the same for all three. Their Bloch sum is thus one bond strength times $\sum_\rho e^{i\mathbf k\cdot\boldsymbol\rho}$:

- at Gamma, $1+1+1=3$;
- at $\mathbf K/2$, the point used for Q, $1+2\cos(\pi/3)=2$;
- at K, $1+2\cos(2\pi/3)=0$.

The program also contains a bond model that includes more distant neighbours. Its bond lengths, decay length and ratio of $\pi$ to $\sigma$ bonding are illustrative choices, listed in the output. With them the ratio of Q to Gamma is about 0.64 instead of $2/3$. The next three bonds have displacements $-2\boldsymbol\rho$. They add at Gamma but cancel at $\mathbf K/2$, where their phases are $0,\pm2\pi/3$; this lowers the ratio.

The actual K states need a fuller argument, since they contain several orbitals. Rotate by 120° about the vertical axis through a lower Mo atom, and call the rotation $C$. Consider a Bloch state at K built from orbitals of angular number $m$ at sites $\mathbf X=\mathbf R+\mathbf r_s$, where $\mathbf R$ is a lattice vector. Each orbital gains the factor $e^{-2\pi im/3}$ and moves to $\mathbf X'=C\mathbf X$. Its Bloch phase, written in terms of the new position, is

$$e^{i\mathbf K\cdot C^{-1}\mathbf X'}=e^{i(C\mathbf K)\cdot\mathbf X'}=e^{i\mathbf K\cdot\mathbf X'}e^{i\mathbf G\cdot\mathbf r_s},\qquad \mathbf G=C\mathbf K-\mathbf K .$$

The last step uses the fact that $\mathbf G$ is a reciprocal lattice vector, so $e^{i\mathbf G\cdot\mathbf R}=1$. Here $\mathbf G=(2\pi/a)(-1,1/\sqrt3)$, and therefore

$$\mathbf G\cdot\boldsymbol\tau=2\pi\left(-\tfrac12+\tfrac16\right)=-\tfrac{2\pi}{3}.$$

The rotation eigenvalue is $e^{-2\pi ij/3}$ with $j=m$ for orbitals at $0$ and $j=m+1$ for orbitals at $\boldsymbol\tau$, modulo 3. The Hamiltonian has this threefold symmetry, so it couples only states of equal $j$.

The orbital character of the edges is an input about MoS2. The K conduction edge is mainly Mo $d_{z^2}$, with $m=0$. It has $j=0$ in the lower layer and $j=1$ in the upper one, so the coupling between adjacent layers vanishes at K.

The K valence edge is made of Mo $d$ orbitals with $|m|=2$ and in-plane sulphur $p$ orbitals, with $m=\pm1$. In the lower layer, $m=2$ gives $j=2$ on Mo, which matches the in-plane orbital $m=1$ on S, because $1+1=2$. The other choice, $m=-2$, has $j=1$ and would match $p_z$ instead. The valence state therefore has $m=2$. Seen from the turned upper layer, the same momentum is $-\mathbf K$, and its valence state has $m=-2$. With Mo at $\boldsymbol\tau$ this gives $j=-1$, which equals $2$ modulo 3. The labels agree, and the coupling is allowed.

It must, however, pass through in-plane orbitals, which point along the layers rather than across the gap between them. For equal sulphur amplitude, the bond model with its illustrative parameters gives a link of about 0.27 relative to $p_z$–$p_z$ at Gamma.

At Gamma the valence state combines Mo $d_{z^2}$ with S $p_z$, and the strong $p_z$ links add in phase. Q is not mapped onto itself by the threefold rotation, even up to a reciprocal lattice vector, so the prohibition found at K does not apply there. These links explain the selection rules and give a sense of scale. The full couplings also depend on how much sulphur each state contains and in which orbitals, and the bond model does not determine that. The Q state, in particular, also contains in-plane sulphur $p$ orbitals, so the $p_z$–$p_z$ ratio of Q to Gamma is not the ratio of the full couplings.

**How far each edge moves**

Let $t$ be the coupling of adjacent layers for a given edge, and $\lambda$ its monolayer spin splitting. Spin is taken to be conserved. Because neighbouring layers are turned by 180°, the splitting of a given spin alternates in sign through the stack. Measured from the spin-averaged level,

$$H=\tfrac{\lambda}{2}P+tA,$$

where $P$ is diagonal with entries $+1,-1,+1,\dots$ for one spin and the opposite signs for the other. $A$ has ones between neighbouring layers and zeros elsewhere.

First diagonalise $A$. The trial vector $u_l=\sin(l\theta)$ satisfies

$$u_{l-1}+u_{l+1}=2\cos\theta\,\sin(l\theta).$$

There is no layer $0$ or $N+1$, so $u_0=u_{N+1}=0$. This requires $\theta=q\pi/(N+1)$ with $q=1,\dots,N$, and the eigenvalues of $A$ are $\alpha_q=2\cos[q\pi/(N+1)]$.

Now include $P$. Since $A$ connects only layers with opposite entries of $P$, we have $PA=-AP$. If $Au=\alpha u$, then

$$A(Pu)=-PAu=-\alpha\,(Pu).$$

For $\alpha\ne0$, $u$ and $Pu$ belong to different eigenvalues and are orthogonal. Because $P^2=1$,

$$Hu=t\alpha\,u+\tfrac{\lambda}{2}Pu,\qquad H(Pu)=\tfrac{\lambda}{2}u-t\alpha\,Pu .$$

In this pair of states $H$ is a two-by-two matrix with diagonal $\pm t\alpha$ and off-diagonal $\lambda/2$. Its trace is zero and its determinant is $-(t^2\alpha^2+\lambda^2/4)$, so its energies are

$$E=\pm\sqrt{\lambda^2/4+t^2\alpha^2}.$$

For odd $N$ there is also a state with $\alpha=0$. It lives on every second layer and has energy $\pm\lambda/2$, depending on spin. The outermost level comes from the largest $|\alpha|$, which is $2\cos[\pi/(N+1)]$. The monolayer edge lies at distance $\lambda/2$ from the spin-averaged level. Subtracting it gives

$$S(N)=\sqrt{\frac{\lambda^2}{4}+4t^2\cos^2\frac{\pi}{N+1}}-\frac{\lambda}{2}. \tag{2}$$

With both spins taken together the spectrum is symmetric, so (2) holds for valence and conduction edges alike, and the sign of $t$ does not matter. For $N=1$ the cosine vanishes and $S=0$. For the bulk it tends to 1.

Two limits show what the spin splitting does. For $\lambda=0$ the shift is $2|t|\cos[\pi/(N+1)]$, linear in the coupling. For $|t|\ll\lambda$, expanding the root gives $S\simeq(4t^2/\lambda)\cos^2[\pi/(N+1)]$, which is quadratic. The reason is that equal spins in adjacent layers are then out of resonance by $\lambda$. The Gamma valence edge has no spin splitting and takes the full linear shift. The K valence edge has both a weaker coupling and a sizeable splitting.

**Thresholds in the bilayer**

For $N=2$, $2\cos(\pi/3)=1$, so $S_\Gamma=t_\Gamma$ for positive $t_\Gamma$. By (1), Gamma overtakes K when $t_\Gamma$ exceeds

$$t_\Gamma^*=D_v+\sqrt{\lambda_K^2/4+t_K^2}-\lambda_K/2. \tag{3}$$

The threshold grows with $|t_K|$: K hybridisation delays the crossover.

For Q, the K conduction shift is zero in this model. The threshold follows from $S_Q=D_c$:

$$\sqrt{\lambda_Q^2/4+t_Q^2}=D_c+\lambda_Q/2 .$$

Squaring and cancelling $\lambda_Q^2/4$ gives

$$t_Q^*=\sqrt{D_c(D_c+\lambda_Q)}. \tag{4}$$

**A worked example**

Take $E_g=1.90$ eV, $D_v=0.10$ eV and $D_c=0.20$ eV. The couplings are $t_\Gamma=0.30$ eV, $t_Q=0.20$ eV and $t_K=0.05$ eV for the K valence edge. The K conduction edge has zero coupling, and its small spin splitting is neglected. The other splittings are $\lambda_K=0.15$ eV and $\lambda_Q=0.08$ eV. These are round model parameters, not a first-principles calculation of MoS2.

In the bilayer, the K valence edge rises by

$$S_{Kv}=\sqrt{0.075^2+0.05^2}-0.075=0.015\ \text{eV}.$$

Without the spin splitting it would rise by 0.05 eV. The Gamma edge rises by 0.30 eV, from $-0.10$ to $0.20$ eV, and is now well above K. The threshold (3) is $0.10+0.015=0.115$ eV, far below the chosen 0.30 eV. Even with $\lambda_K=0$ and the same $D_v$ it would be only $0.10+0.05=0.15$ eV.

The Q threshold (4) is $\sqrt{0.20\times0.28}=0.237$ eV, which the chosen 0.20 eV does not reach. The conduction minimum therefore stays at K, with Q still 0.036 eV above it. The bilayer gap runs from Gamma to K and equals $1.90-0.20=1.70$ eV. Gamma has done this alone.

In the trilayer, $2\cos(\pi/4)=\sqrt2$. The Gamma edge reaches $-0.10+0.30\sqrt2=0.324$ eV, and Q shifts down by

$$S_Q=\sqrt{0.04^2+(0.20\sqrt2)^2}-0.04=0.246\ \text{eV}.$$

This exceeds $D_c$, so Q lies at $2.10-0.246=1.854$ eV, below the K conduction edge. The gap now runs from Gamma to Q and is $1.854-0.324=1.530$ eV.

Keeping one kind of coupling at a time separates the causes:

| Coupling kept | Bilayer gap | Trilayer gap |
|---|---|---|
| K | K to K, 1.885 eV | K to K, 1.872 eV |
| Gamma | Gamma to K, 1.700 eV | Gamma to K, 1.576 eV |
| Q | K to K, 1.900 eV | K to Q, 1.854 eV |

With K coupling alone the gap narrows slightly and stays direct. In the trilayer, Gamma and Q are each sufficient without the other.

In the bulk limit the Gamma edge reaches $-0.10+0.60=0.50$ eV and Q falls to 1.738 eV. The gap is 1.238 eV, or 0.662 eV below the monolayer value. Of this reduction, 0.500 eV is the height of Gamma above the original K valence edge, and 0.162 eV is the depth of Q below the K conduction edge. The direct gap at K shrinks by only 0.05 eV, to 1.85 eV. The remaining edges and gaps are in the numerical output.

**What carries over to the real material**

The minus signs in (1) do not depend on the chosen numbers, and neither does the inequality $S_K\ge0$, provided there are no on-site shifts and the K edges mix only with the same edge in other layers. Interlayer mixing with other bands acts like an effective on-site shift and can move a K edge in either direction. An on-site shift common to all layers and to all momenta in a band would change $S_K$ itself, but it cancels in (1) and leaves the conclusion intact. The selection rule at K follows from the stacking and the orbital character of the edges. It concerns adjacent layers; it removes the direct coupling of the two K conduction edges, but not their mixing with other bands. Equation (2) keeps one band per layer, so it omits such mixing at every valley and is only approximate for the real material; direct coupling between next-nearest layers is also left out of (2). Such coupling at K would still obey $S_K\ge0$ and could not make the gap indirect by itself.

The layer number at which each crossing occurs does depend on the parameters. With $t_Q$ above 0.237 eV, for instance, Q would already cross in the bilayer. Strain and changes in screening can alter the offsets. The true Q minimum may also move in momentum as layers are added; since a minimum cannot lie above the energy at a fixed nearby point, following it could only bring the Q crossing earlier. Finally, these are band gaps, and optical transition energies also contain the binding energy of the electron and hole.

## Values computed for the example and the checks

```
MODEL INPUTS (eV): monolayer edge, spin splitting, layer coupling
  Kv      0.00   0.15   0.05
  Gamma  -0.10   0.00   0.30
  Kc      1.90   0.00   0.00
  Q       2.10   0.08   0.20
Monolayer offsets: K-Gamma valence 0.10 eV, Q-K conduction 0.20 eV
EDGES AND GAPS (eV): layers, Kv, Gamma, Kc, Q, K gap, gap, extrema
  1     0.0000 -0.1000  1.9000  2.1000  1.9000  1.9000 Kv->Kc
  2     0.0151  0.2000  1.9000  1.9360  1.8849  1.7000 Gamma->Kc
  3     0.0281  0.3243  1.9000  1.8543  1.8719  1.5301 Gamma->Q
  4     0.0353  0.3854  1.9000  1.8139  1.8647  1.4285 Gamma->Q
  bulk  0.0500  0.5000  1.9000  1.7380  1.8500  1.2380 Gamma->Q
SWITCHING TEST: couplings kept, layers, gap (eV), extrema
  K only     2  1.8849 Kv->Kc
  K only     3  1.8719 Kv->Kc
  Gamma only 2  1.7000 Gamma->Kc
  Gamma only 3  1.5757 Gamma->Kc
  Q only     2  1.9000 Kv->Kc
  Q only     3  1.8543 Kv->Q
  all        2  1.7000 Gamma->Kc
  all        3  1.5301 Gamma->Q
Bilayer threshold t_Gamma*, K coupling on:  0.1151 eV
Bilayer threshold t_Gamma*, K coupling off: 0.1000 eV
Bilayer threshold t_Q*:                     0.2366 eV
BOND MODEL: lattice constant 0.32 nm, Mo-S height 0.16 nm,
  S-S height 0.30 nm, decay 0.05 nm, V_pi/V_sigma -0.20
S-S links relative to pz-pz at Gamma (dimensionless):
  pz-pz at Q          0.640
  pz-pz at K          0.000
  K valence states    0.267
  K conduction states 0.000
```
